## Complex refractive index from atomic scattering factors

An atom's response to an electromagnetic wave can be stated as a multiple of the response of one free electron. This multiple, the atomic scattering factor, fixes the refractive index of a medium to first order in its atomic densities.

### Conventions and premises

Fields are real parts of complex amplitudes times $e^{-i\omega t}$. The vacuum wavelength is $\lambda$, the vacuum wavenumber is $k=2\pi/\lambda=\omega/c$, and SI units are used. The electron has charge $-e$ and mass $m$, and the classical electron radius is

$$r_e=\frac{e^2}{4\pi\varepsilon_0 mc^2}.$$

The symbol $n$ without a subscript is the refractive index. The symbol $n_j$ is the number of atoms of species $j$ per volume. The premises are:

1. The response is linear, and the medium is homogeneous on average, isotropic and non-magnetic.
2. Each atom is small compared with $\lambda$, so it responds as an electric dipole $\mathbf p_j=\alpha_j(\omega)\,\mathbf E_{\rm loc}$, where $\mathbf E_{\rm loc}$ is the field that acts on it.
3. The polarizability $\alpha_j$ does not depend on the densities.
4. The acting field is $\mathbf E_{\rm loc}=\mathbf E+L\,\mathbf P/\varepsilon_0$, where $\mathbf E$ is the average field, $\mathbf P$ is the polarization and $L$ is one real number for all species.

### The free electron as the unit of response

A free, non-relativistic electron without radiation damping obeys $m\ddot{\mathbf r}=-e\mathbf E$. With the time factor $e^{-i\omega t}$, the second derivative multiplies the amplitude by $-\omega^2$. Therefore

$$\mathbf r=\frac{e}{m\omega^2}\mathbf E,\qquad \mathbf p_{\rm free}=-e\mathbf r=-\frac{e^2}{m\omega^2}\mathbf E. \tag{1}$$

The dipole is opposite in phase to the field. The scattering factor $f_j$ of an atom is defined as the ratio of its dipole to this one at the same acting field:

$$\alpha_j=-\frac{e^2}{m\omega^2}f_j,\qquad f_j=f_{1j}-i f_{2j}, \tag{2}$$

with $f_{1j}$ and $f_{2j}$ real. The minus sign in front of $i$ belongs to the time factor $e^{-i\omega t}$.

This ratio is also a ratio of scattered amplitudes. At a distance $R\gg\lambda$, a dipole radiates the field

$$\mathbf E_{\rm sc}=\frac{k^2}{4\pi\varepsilon_0}\frac{e^{ikR}}{R}\,\mathbf p_\perp ,$$

where $\mathbf p_\perp$ is the part of $\mathbf p$ perpendicular to the direction of observation. Inserting (2) and $k=\omega/c$ gives

$$\mathbf E_{\rm sc}=-r_e f_j\,\frac{e^{ikR}}{R}\,\mathbf E_{{\rm loc},\perp}. \tag{3}$$

The free electron has $f=1$, so $f_j$ is the scattered amplitude of the atom in units of that of a free electron.

### The sign and meaning of the imaginary part

The mean power that an acting field $\mathbf E$ delivers to the dipole is the time average of $\mathbf E\cdot\dot{\mathbf p}$. For complex amplitudes it is

$$W_j=\tfrac12{\rm Re}\left[\mathbf E^*\cdot(-i\omega\alpha_j\mathbf E)\right]=\frac{\omega}{2}\,{\rm Im}(\alpha_j)\,|\mathbf E|^2=\frac{e^2f_{2j}}{2m\omega}|\mathbf E|^2. \tag{4}$$

An atom without an internal supply of energy absorbs or re-radiates what it receives, so $W_j\ge0$ and $f_{2j}\ge0$. Dividing (4) by the intensity $\tfrac12\varepsilon_0c|\mathbf E|^2$ of a plane wave in vacuum gives the cross-section for removal of energy from the wave:

$$\sigma_j=\frac{e^2f_{2j}}{\varepsilon_0mc\,\omega}=2r_e\lambda f_{2j}. \tag{5}$$

The last step uses $e^2/(\varepsilon_0m)=4\pi r_ec^2$ and $c/\omega=\lambda/2\pi$.

### From atoms to the medium

The polarization is the dipole moment per volume, $\mathbf P=\sum_jn_j\mathbf p_j$. Define the dimensionless sum

$$x=\frac1{\varepsilon_0}\sum_jn_j\alpha_j=-\frac{e^2}{\varepsilon_0m\omega^2}\sum_jn_jf_j .$$

Its prefactor follows from the definition of $r_e$:

$$\frac{e^2}{\varepsilon_0m\omega^2}=\frac{4\pi r_ec^2}{\omega^2}=\frac{4\pi r_e}{k^2}=\frac{r_e\lambda^2}{\pi},$$

and hence

$$x=-\frac{r_e\lambda^2}{\pi}\sum_jn_jf_j. \tag{6}$$

Premise 4 turns the polarization into $\mathbf P=\varepsilon_0x\mathbf E+Lx\mathbf P$. For $Lx\ne1$ this is solved by

$$\mathbf P=\varepsilon_0\chi\mathbf E,\qquad \chi=\frac{x}{1-Lx}. \tag{7}$$

### From the polarization to the index

All charges of the medium are represented by $\mathbf P$, so Maxwell's curl equations read

$$\nabla\times\mathbf E=i\omega\mathbf B,\qquad \nabla\times\mathbf B=-i\omega\mu_0(\varepsilon_0\mathbf E+\mathbf P).$$

Take a transverse wave with $E_x=E_0e^{inkz}$, which defines the index $n$. The first equation gives $\partial_zE_x=i\omega B_y$, so $B_y=(nk/\omega)E_x$. The $x$ component of the second equation is

$$-\partial_zB_y=-\frac{i\omega}{c^2}(1+\chi)E_x .$$

Its left side equals $-i(n^2k^2/\omega)E_x$. With $k=\omega/c$ the result is

$$n^2=1+\chi=1+\frac{x}{1-Lx}. \tag{8}$$

The root that tends to $1$ as the densities tend to zero describes the wave that continues the incident one.

### Expansion in density

Multiply all densities by a common factor $s$ at fixed composition and fixed $f_j$. Then $x$ is replaced by $sx$, and an expansion in powers of $x$ is an expansion in powers of density. From (7), $\chi=x+Lx^2+O(x^3)$. The square root is $\sqrt{1+\chi}=1+\chi/2-\chi^2/8+O(\chi^3)$. Combining the two gives

$$n=1+\frac x2+\frac{4L-1}{8}x^2+O(x^3). \tag{9}$$

The local-field number $L$ first enters at second order. The first-order index is therefore the same for every value of $L$. Inserting (6) gives

$$n=1-\frac{r_e\lambda^2}{2\pi}\sum_jn_j(f_{1j}-if_{2j}) .$$

Written as $n=1-\delta+i\beta$ with real $\delta$ and $\beta$, this is the result, to first order in density:

$$\boxed{\;\delta=\frac{r_e\lambda^2}{2\pi}\sum_jn_jf_{1j},\qquad \beta=\frac{r_e\lambda^2}{2\pi}\sum_jn_jf_{2j}\;} \tag{10}$$

### Phase and attenuation

The wave in the medium is $E_0e^{ik(1-\delta)z}e^{-k\beta z}$. Over a path $d$ its phase grows by $k\delta d$ less than in vacuum if $\delta>0$. Its squared amplitude falls as $e^{-\mu z}$ with

$$\mu=2k\beta=\frac{4\pi\beta}{\lambda}=2r_e\lambda\sum_jn_jf_{2j}=\sum_jn_j\sigma_j. \tag{11}$$

The last equality uses (5). The attenuation found from the index thus equals the sum of the atomic cross-sections per volume, which confirms the factor and the sign of $\beta$.

### One bound electron

An explicit atom shows how the signs arise. Let one electron be bound with resonance frequency $\omega_0$ and damping rate $\gamma>0$:

$$m(\ddot{\mathbf r}+\gamma\dot{\mathbf r}+\omega_0^2\mathbf r)=-e\mathbf E .$$

The time factor gives $\mathbf r=(e/m)\,\mathbf E/(\omega^2-\omega_0^2+i\gamma\omega)$. Division by the free-electron amplitude in (1) gives

$$f=\frac{\omega^2}{\omega^2-\omega_0^2+i\gamma\omega},$$

and multiplication of numerator and denominator by the complex conjugate of the denominator separates the parts:

$$f_1=\frac{\omega^2(\omega^2-\omega_0^2)}{(\omega^2-\omega_0^2)^2+\gamma^2\omega^2},\qquad
f_2=\frac{\gamma\omega^3}{(\omega^2-\omega_0^2)^2+\gamma^2\omega^2}. \tag{12}$$

Here $f_2>0$ at every $\omega>0$, in agreement with (4). Above the resonance $f_1>0$ and $\delta>0$; below it $f_1<0$ and $\delta<0$. For $\omega\to\infty$ at fixed $\omega_0$ and $\gamma$, $f\to1$, the value of the free electron.

### Illustration: a model amorphous silicon film

Consider a model of amorphous silicon at a vacuum wavelength of 13.5 nm. The film contains one species, with an assumed density of 5 × 10²² atoms per cm³ and assumed scattering factors $f_1=$ 0.25 and $f_2=$ 0.45. The results below are those of this model.

The common factor in (10) is

$$\frac{r_e\lambda^2n_{\rm Si}}{2\pi}=\text{0.00409} .$$

Multiplication by $f_1$ and $f_2$ gives $\delta=$ 0.00102 and $\beta=$ 0.00184.

By (11) the attenuation coefficient is $\mu=$ 1.71 µm⁻¹, so the squared amplitude falls by a factor $e$ over $1/\mu=$ 584 nm. For two planes inside the film that are 100 nm apart along the propagation direction, the forward wave has

- a ratio of squared amplitudes $e^{-\mu d}=$ 0.843,
- a phase growth that is smaller than in vacuum by $k\delta d=$ 0.0476 rad.

The effect of the truncation follows from (8). With the Lorentz value $L=1/3$ as a further assumption of the model, the index from (8) differs from the first-order index by a complex number of magnitude 7.36 × 10⁻⁷. Relative to $|n-1|$ at first order, this is 3.50 × 10⁻⁴. For these inputs the first-order formula therefore reproduces $n-1$ of the model to better than one part in a thousand.